# Phase averages of transmission and resistance for two coherent scatterers: a numerical check

```python
"""Two coherent scatterers in one mode, round-trip phase theta uniform.
Result under test, with T1,T2 transmissions and R1,R2 = 1-T1,1-T2:
  mean(T)   = T1*T2/(1-R1*R2)      (equal to the incoherent series result)
  mean(1/T) = (1+R1*R2)/(T1*T2)    (larger than 1/mean(T))
Two-terminal resistance is (h/2e^2)/T; rho = R/T is the scatterer part.
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const

mass_ratio = 0.043                 # rough InGaAs band-edge mass / m0
mass = mass_ratio * const.m_e
h2m = const.hbar**2 / (2 * mass) / const.e * 1e18    # hbar^2/2m, eV nm^2
kB = const.k / const.e                               # eV/K
R_unit = const.h / (2 * const.e**2) / 1e3            # kOhm


def scatter(segments, energy):
    """Amplitudes t, r for a wave from the left; segments = (width, height)."""
    k = np.sqrt(energy / h2m)
    M = np.eye(2, dtype=complex)
    for width, height in segments:
        q = np.sqrt(complex(energy - height) / h2m)
        c, s = np.cos(q * width), np.sin(q * width)
        M = np.array([[c, s / q], [-q * s, c]]) @ M
    incoming = M @ np.array([1, 1j * k])
    reflected = M @ np.array([1, -1j * k])
    A = np.array([[1, -reflected[0]], [1j * k, -reflected[1]]])
    return np.linalg.solve(A, incoming)


def airy(Ta, Tb, theta):
    q = np.sqrt((1 - Ta) * (1 - Tb))
    return Ta * Tb / (1 + q * q - 2 * q * np.cos(theta))


def flux_balance(Ta, Tb):
    """Incoherent series transmission from balance of classical fluxes."""
    A = np.array([[1, -(1 - Ta)], [-(1 - Tb), 1]])
    forward, backward = np.linalg.solve(A, np.array([Ta, 0.0]))
    return Tb * forward


# ---- Schroedinger equation with two unequal, asymmetric barriers ----
EF = 0.080
kF = np.sqrt(EF / h2m)
barA = [(1.0, 0.25), (2.0, 0.10)]
barB = [(1.2, 0.30), (0.8, 0.05)]
tA, rA = scatter(barA, EF)
tB, rB = scatter(barB, EF)
rA_right = scatter(barA[::-1], EF)[1]
TA, TB = abs(tA)**2, abs(tB)**2
assert abs(TA + abs(rA)**2 - 1) < 1e-10
assert abs(TB + abs(rB)**2 - 1) < 1e-10
gaps = 5 + np.pi / kF * np.arange(256) / 256     # theta covers one full turn
Tgap = np.array([abs(scatter(barA + [(g, 0.0)] + barB, EF)[0])**2
                 for g in gaps])
theta_gap = 2 * kF * gaps + np.angle(rA_right) + np.angle(rB)
assert np.max(abs(Tgap - airy(TA, TB, theta_gap))) < 1e-9
RR = (1 - TA) * (1 - TB)
inc_AB = flux_balance(TA, TB)
assert abs(inc_AB - TA * TB / (1 - RR)) < 1e-12
assert abs(Tgap.mean() - inc_AB) < 1e-9
assert abs((1 / Tgap).mean() - (1 + RR) / (TA * TB)) < 1e-9
assert abs(np.exp(np.log(Tgap).mean()) - TA * TB) < 1e-9
assert (1 / Tgap).mean() > 1 / (TA * TB) > 1 / Tgap.mean()
rhoA, rhoB = (1 - TA) / TA, (1 - TB) / TB
assert abs((1 - inc_AB) / inc_AB - rhoA - rhoB) < 1e-10
assert abs((1 / Tgap - 1).mean() - rhoA - rhoB - 2 * rhoA * rhoB) < 1e-9

# ---- three barriers, two independent uniform phases ----
gaps3 = 5 + np.pi / kF * np.arange(64) / 64
T3 = np.array([abs(scatter(barA + [(g, 0.0)] + barB + [(u, 0.0)] + barA,
                           EF)[0])**2 for g in gaps3 for u in gaps3])
inc3 = flux_balance(inc_AB, TA)
assert T3.mean() < inc3 - 1e-3
product3 = (1 + 2 * rhoA)**2 * (1 + 2 * rhoB)
assert abs((2 / T3 - 1).mean() / product3 - 1) < 1e-8

# ---- worked example ----
T1, T2, L = 0.70, 0.60, 40.0
R1, R2 = 1 - T1, 1 - T2
q12 = np.sqrt(R1 * R2)
Tinc = flux_balance(T1, T2)
inv_mean = (1 + R1 * R2) / (T1 * T2)
Tmin, Tmax = airy(T1, T2, np.pi), airy(T1, T2, 0.0)
slope = L * kF / EF                # d theta / dE in rad/eV, parabolic band
dE = 1e-5
slope_fd = 2 * L * (np.sqrt((EF + dE) / h2m)
                    - np.sqrt((EF - dE) / h2m)) / (2 * dE)
assert abs(slope_fd / slope - 1) < 1e-6
offsets = 2 * np.pi * np.arange(128) / 128


def trapezoid_weights(x):
    w = np.full(len(x), x[1] - x[0])
    w[[0, -1]] *= 0.5
    return w


def device_ensemble(energy, weight):
    """Average T over energy in each device, then 1/G over devices."""
    phase = 2 * L * np.sqrt(energy / h2m)
    G = np.array([weight @ airy(T1, T2, phase + p) for p in offsets])
    G_inc = Tinc * weight.sum()
    assert abs(G.mean() / G_inc - 1) < 1e-9
    return (1 / G).mean() * G_inc, (G.max() - G.min()) / G.mean()


# The uniform energy grid is coarse for the phase near the subband bottom, so
# the 300 K conductance spread is good only to order of magnitude (a grid
# uniform in wave number gives 5.2e-4).
def thermal_grid(temp):
    y = np.linspace(max(-35.0, -EF / (kB * temp)), 35.0, 6001)
    energy = np.maximum(EF + kB * temp * y, 0.0)
    return energy, trapezoid_weights(y) / (4 * np.cosh(y / 2)**2)


thermal = {}
for temp in (4.0, 300.0):
    energy, weight = thermal_grid(temp)
    f_bottom = 1 / (1 + np.exp(-EF / (kB * temp)))
    assert abs(weight.sum() - f_bottom) < 1e-5
    thermal[temp] = device_ensemble(energy, weight)
ideal_ratio = inv_mean * Tinc
assert abs(thermal[4.0][0] - ideal_ratio) < 0.02
assert thermal[300.0][0] - 1 < 0.01

# thermal damping of harmonic n for a linear phase, by quadrature
y = np.linspace(-45, 45, 20001)
wy = trapezoid_weights(y) / (4 * np.cosh(y / 2)**2)
for n in (1, 2, 3):
    a = n * 0.4
    assert abs(wy @ np.cos(a * y) - np.pi * a / np.sinh(np.pi * a)) < 1e-8
x_th = {t: np.pi * kB * t * slope for t in (4.0, 300.0)}

bias = {}
for volts in (0.005, 0.050):       # zero-temperature bias window about EF
    energy = np.linspace(EF - volts / 2, EF + volts / 2, 2001)
    weight = trapezoid_weights(energy) / volts
    bias[volts] = device_ensemble(energy, weight)[0]
assert bias[0.050] < bias[0.005] < ideal_ratio

# ---- phase breaking: Lorentzian spread of the round-trip phase ----
l_phi = 300.0                      # rough coherence length at 4 K
d = np.exp(-2 * L / l_phi)
u = (np.arange(40000) + 0.5) / 40000 * np.pi - np.pi / 2
kicks = (2 * L / l_phi) * np.tan(u)
T_broken = np.array([airy(T1, T2, p + kicks).mean() for p in offsets[::2]])
ratio_broken = (1 + (d * q12)**2) / (1 - (d * q12)**2)
# tolerance: the far Lorentzian tail is sampled coarsely
assert abs(T_broken.mean() / Tinc - 1) < 2e-3
assert abs((1 / T_broken).mean() * Tinc - ratio_broken) < 3e-3

# ---- finite spread of scatterer separations (Gaussian) ----
sigma = 5.0
z = np.linspace(-9, 9, 4001)
wz = trapezoid_weights(z) * np.exp(-z * z / 2) / np.sqrt(2 * np.pi)
left_over = np.exp(-2 * (kF * sigma)**2)
assert abs(wz @ np.cos(2 * kF * sigma * z) - left_over) < 1e-9

# ---- energy-dependent strength: short-range scatterer, rho ~ 1/E ----
thin = [(0.01, 35.0)]
rho_thin = [1 / abs(scatter(thin, e)[0])**2 - 1 for e in (EF, 2 * EF)]
assert abs(rho_thin[0] / rho_thin[1] - 2) < 0.02
energy, weight = thermal_grid(300.0)
rho_sum = R1 / T1 + R2 / T2
G_var = weight @ (energy / (energy + rho_sum * EF))
strength_effect = G_var / (Tinc * weight.sum()) - 1

# ---- phonon backscattering at 300 K from a rough phonon mobility ----
mobility = 1.0e4                   # cm2/Vs
velocity = const.hbar * kF * 1e9 / mass
tau = mobility * 1e-4 * mass / const.e
mfp_back = 2 * velocity * tau * 1e9
rho_phonon = L / mfp_back

# ---- nonparabolic subbands: E(1+alpha E) = hbar^2 k^2/2m, hard walls ----
alpha, W = 1.2, 10.0


def gamma(e):
    return e * (1 + alpha * e)


def inverse_gamma(g):
    return (np.sqrt(1 + 4 * alpha * g) - 1) / (2 * alpha)


g11 = 2 * h2m * (np.pi / W)**2
g12 = 5 * h2m * (np.pi / W)**2
E11, E12 = inverse_gamma(g11), inverse_gamma(g12)
spacing = E12 - E11


def k_np(e):
    return np.sqrt((gamma(E11 + e) - g11) / h2m)


slope_np = 2 * L * (k_np(EF + dE) - k_np(EF - dE)) / (2 * dE)
f2 = 1 / (1 + np.exp((spacing - EF) / (kB * 300)))
second_share = 2 * f2 / (1 / (1 + np.exp(-EF / (kB * 300))))
kappa = np.sqrt((g12 - gamma(E11 + EF)) / h2m)
evanescent = np.exp(-kappa * L)

# ---- charging of the segment: coaxial gate, rough high-k oxide ----
# Oxide term only, with the wire treated as a metal. The subband charge lies
# inside the InGaAs, which adds a larger series term: in all about 4.8 meV
# and 0.7 rad for this segment.
eps_ox, t_ox = 20.0, 3.0
C_gate = (2 * np.pi * const.epsilon_0 * eps_ox * L * 1e-9
          / np.log((W / 2 + t_ox) / (W / 2)))
E_charge = const.e / C_gate        # e^2/C in eV

print(f"Barrier test: T_A, T_B = {TA:.4f}, {TB:.4f}")
print(f"Barrier test: mean T, incoherent T = {Tgap.mean():.6f}, {inc_AB:.6f}")
print(f"Barrier test: mean 1/T, 1/mean T = {(1/Tgap).mean():.5f}, "
      f"{1/Tgap.mean():.5f}")
print(f"Three barriers: mean T, incoherent T = {T3.mean():.5f}, {inc3:.5f}")
print(f"Three barriers: mean 1/T, incoherent 1/T = {(1/T3).mean():.4f}, "
      f"{1/inc3:.4f}")
print(f"Example inputs: T1, T2 = {T1:.2f}, {T2:.2f}; separation = {L:.0f} nm")
print(f"Mass = {mass_ratio:.3f} m0; Fermi energy = {EF*1e3:.0f} meV; "
      f"wire width = {W:.0f} nm")
print(f"R1*R2 = {R1*R2:.4f}; q = {q12:.4f}")
print(f"rho1, rho2, sum = {R1/T1:.4f}, {R2/T2:.4f}, {rho_sum:.4f}")
print(f"Mean rho with inverse average = {inv_mean-1:.4f}")
print(f"Mean T = incoherent T = {Tinc:.4f}")
print(f"T minimum, maximum = {Tmin:.4f}, {Tmax:.4f}")
print(f"1/mean T = {1/Tinc:.4f}; 1/(T1*T2) = {1/(T1*T2):.4f}; "
      f"mean 1/T = {inv_mean:.4f}")
print(f"h/2e^2 = {R_unit:.4f} kOhm")
print(f"Incoherent resistance = {R_unit/Tinc:.2f} kOhm")
print(f"Logarithmic-average resistance = {R_unit/(T1*T2):.2f} kOhm")
print(f"Mean resistance (inverse average) = {R_unit*inv_mean:.2f} kOhm")
print(f"Excess resistance = {R_unit*(inv_mean-1/Tinc):.2f} kOhm")
print(f"Resistance minimum, maximum = {R_unit/Tmax:.2f}, "
      f"{R_unit/Tmin:.2f} kOhm")
print(f"Ratio mean(1/T)*mean(T) = {ideal_ratio:.4f}")
print(f"Fermi wave number = {kF:.4f} 1/nm; half wavelength = "
      f"{np.pi/kF:.2f} nm")
print(f"Phase slope = {slope:.1f} rad/eV; energy per turn = "
      f"{2e3*np.pi/slope:.1f} meV")
for temp in (4.0, 300.0):
    x = x_th[temp]
    print(f"{temp:.0f} K: kT = {kB*temp*1e3:.3f} meV; x = {x:.3f}; "
          f"x/sinh x = {x/np.sinh(x):.3g}")
    print(f"{temp:.0f} K: device ensemble ratio = {thermal[temp][0]:.6f}; "
          f"(Gmax-Gmin)/Gmean = {thermal[temp][1]:.4f}")
for volts in bias:
    print(f"Bias {volts*1e3:.0f} mV, cold: ensemble ratio = "
          f"{bias[volts]:.4f}")
print(f"Coherence length (rough, 4 K) = {l_phi:.0f} nm; d = {d:.3f}; "
      f"ratio = {ratio_broken:.4f}")
print(f"Separation spread = {sigma:.0f} nm; mean phase factor = "
      f"{left_over:.4f}")
print(f"Energy-dependent strength, 300 K: conductance change = "
      f"{100*strength_effect:.1f} %")
print(f"Phonon mobility (rough) = {mobility:.0f} cm2/Vs; velocity = "
      f"{velocity:.3g} m/s")
print(f"Backscattering length = {mfp_back:.0f} nm; added rho = "
      f"{rho_phonon:.3f}")
print(f"Nonparabolicity (rough) = {alpha:.1f} 1/eV; phase slope = "
      f"{slope_np:.1f} rad/eV")
print(f"Second subband pair above first = {spacing*1e3:.0f} meV")
print(f"Second pair / first conductance weight, 300 K = "
      f"{100*second_share:.2f} %")
print(f"Evanescent amplitude across gap = {evanescent:.1e}")
print(f"Oxide (rough): permittivity {eps_ox:.0f}, thickness {t_ox:.0f} nm")
print(f"Oxide-only e^2/C (metallic wire) = {E_charge*1e3:.2f} meV; phase shift = "
      f"{E_charge*slope:.2f} rad")
print("success")
```

Output:

```
Barrier test: T_A, T_B = 0.5298, 0.6034
Barrier test: mean T, incoherent T = 0.392985, 0.392985
Barrier test: mean 1/T, 1/mean T = 3.71109, 2.54463
Three barriers: mean T, incoherent T = 0.26872, 0.29138
Three barriers: mean 1/T, incoherent 1/T = 9.4100, 3.4320
Example inputs: T1, T2 = 0.70, 0.60; separation = 40 nm
Mass = 0.043 m0; Fermi energy = 80 meV; wire width = 10 nm
R1*R2 = 0.1200; q = 0.3464
rho1, rho2, sum = 0.4286, 0.6667, 1.0952
Mean rho with inverse average = 1.6667
Mean T = incoherent T = 0.4773
T minimum, maximum = 0.2317, 0.9832
1/mean T = 2.0952; 1/(T1*T2) = 2.3810; mean 1/T = 2.6667
h/2e^2 = 12.9064 kOhm
Incoherent resistance = 27.04 kOhm
Logarithmic-average resistance = 30.73 kOhm
Mean resistance (inverse average) = 34.42 kOhm
Excess resistance = 7.38 kOhm
Resistance minimum, maximum = 13.13, 55.71 kOhm
Ratio mean(1/T)*mean(T) = 1.2727
Fermi wave number = 0.3005 1/nm; half wavelength = 10.46 nm
Phase slope = 150.2 rad/eV; energy per turn = 41.8 meV
4 K: kT = 0.345 meV; x = 0.163; x/sinh x = 0.996
4 K: device ensemble ratio = 1.270332; (Gmax-Gmin)/Gmean = 1.5591
300 K: kT = 25.852 meV; x = 12.202; x/sinh x = 0.000123
300 K: device ensemble ratio = 1.000000; (Gmax-Gmin)/Gmean = 0.0004
Bias 5 mV, cold: ensemble ratio = 1.2602
Bias 50 mV, cold: ensemble ratio = 1.0067
Coherence length (rough, 4 K) = 300 nm; d = 0.766; ratio = 1.1515
Separation spread = 5 nm; mean phase factor = 0.0109
Energy-dependent strength, 300 K: conductance change = -3.4 %
Phonon mobility (rough) = 10000 cm2/Vs; velocity = 8.09e+05 m/s
Backscattering length = 396 nm; added rho = 0.101
Nonparabolicity (rough) = 1.2 1/eV; phase slope = 193.0 rad/eV
Second subband pair above first = 168 meV
Second pair / first conductance weight, 300 K = 6.64 %
Evanescent amplitude across gap = 8.8e-08
Oxide (rough): permittivity 20, thickness 3 nm
Oxide-only e^2/C (metallic wire) = 1.69 meV; phase shift = 0.25 rad
success
```
